# Volkov sidebands in laser-assisted photoemission: comments in the margin

**The result.** A one-electron atom with ionization energy $I_P$ absorbs one XUV photon $\hbar\Omega$ while a linearly polarized infrared field of frequency $\omega$ is present. With $E_0=\hbar\Omega-I_P$, the photoelectron lines lie at

$$E_n=E_0-U_p+n\hbar\omega ,\qquad n=0,\pm1,\pm2,\dots$$

and their weights, relative to the single line without the infrared field, are

$$w_n=J_n^2(x),\qquad x=\frac{eF_0v\cos\theta}{\hbar\omega^2}.$$

Here $F_0$ is the infrared field amplitude, $v=\sqrt{2E_0/m}$, $\theta$ is the angle between emission direction and infrared polarization, and $U_p=e^2F_0^2/(4m\omega^2)$ is the ponderomotive energy. The comments below supply the steps between the Schrödinger equation and these two lines.

## 1. Comment on "an electron in two fields"

The conventions are SI units, electron charge $-e$ with $e>0$, and length gauge. The infrared field and its vector potential are

$$\mathbf F(t)=F_0\boldsymbol\epsilon\cos\omega t,\qquad \mathbf A(t)=-\frac{F_0}{\omega}\boldsymbol\epsilon\sin\omega t,\qquad \mathbf F=-\dot{\mathbf A}.$$

The premises are these.

- **P1.** Both fields are spatially uniform over the electron's path, and the motion is nonrelativistic.
- **P2.** The XUV field acts once, in first order. It has constant amplitude over many whole infrared periods.
- **P3.** The infrared field neither distorts nor ionizes the initial 1s state.
- **P4.** After emission the electron feels the infrared field and no longer the ion. Its final state is then a Volkov state.
- **P5.** The infrared amplitude is constant while the XUV field acts, and $\mathbf A$ returns to zero afterwards.
- **P6.** $U_p\ll\hbar\omega$, and $|n|\hbar\omega\ll E_0$ for every $n$ that carries appreciable weight.
- **P7.** The XUV transition element may be replaced by its value $D_0$ at energy $E_0$ in the emission direction.

Comment 7 shows how much of P7 can be derived for emission along the polarization. Comment 8 shows what P6 does for each sideband.

## 2. Comment on "the Volkov state"

The Hamiltonian of the free electron in the infrared field is $H=\hat{\mathbf p}^2/2m+e\mathbf F(t)\cdot\mathbf r$. The plus sign follows from the charge $-e$ and the potential $-\mathbf F\cdot\mathbf r$. Take

$$\psi_{\mathbf p}=\frac{1}{(2\pi\hbar)^{3/2}}\exp\!\left[\frac{i}{\hbar}\mathbf q(t)\cdot\mathbf r-\frac{i}{\hbar}S(t)\right],\qquad \mathbf q=\mathbf p+e\mathbf A,\qquad \dot S=\frac{\mathbf q^2}{2m}.$$

The time derivative gives

$$i\hbar\,\partial_t\psi_{\mathbf p}=\left(-\dot{\mathbf q}\cdot\mathbf r+\frac{\mathbf q^2}{2m}\right)\psi_{\mathbf p}.$$

Since $\dot{\mathbf q}=e\dot{\mathbf A}=-e\mathbf F$, the bracket is $e\mathbf F\cdot\mathbf r+\mathbf q^2/2m$. The kinetic operator acting on the plane wave gives the same $\mathbf q^2/2m$, so $\psi_{\mathbf p}$ solves the Schrödinger equation.

The vector $\mathbf q(t)$ is the kinetic momentum in the field, whereas $\mathbf p$ is constant. By P5, $\mathbf q\to\mathbf p$ when the pulse has ended. The detector therefore records $E_p=p^2/2m$, and this is the energy to which $E_n$ refers.

## 3. Comment on "the phase follows by integration"

Let $\tau=\omega t$. Squaring $\mathbf q$ produces three terms:

$$\frac{\mathbf q^2}{2m}=E_p-\frac{eF_0\,\boldsymbol\epsilon\cdot\mathbf p}{m\omega}\sin\tau+\frac{e^2F_0^2}{2m\omega^2}\sin^2\tau .$$

The last term equals $2U_p\sin^2\tau=U_p(1-\cos2\tau)$. Integration over time, with the constant phase dropped, yields

$$\frac{S(t)}{\hbar}=\frac{(E_p+U_p)t}{\hbar}+x_p\cos\tau-u\sin2\tau,$$

$$x_p=\frac{eF_0\,\boldsymbol\epsilon\cdot\mathbf p}{m\hbar\omega^2},\qquad u=\frac{U_p}{2\hbar\omega}.$$

The cycle average of the quadratic term supplies the shift $U_p$. Its oscillating part supplies $u$. The cross term supplies $x_p$, with one factor $1/\omega$ from the vector potential and a second from the time integral.

## 4. Comment on "the amplitude is"

The XUV interaction is $eF_X\boldsymbol\epsilon_X\cdot\mathbf r\cos\Omega t$. Its half proportional to $e^{-i\Omega t}$ describes absorption. The other half would need more than $(\hbar\Omega+I_P)/\hbar\omega$ infrared photons to reach a positive final energy, and it is dropped under P6.

The initial state is $\phi_0e^{iI_Pt/\hbar}$. Define

$$D(\mathbf q)=\frac{eF_X}{2}\int\frac{e^{-i\mathbf q\cdot\mathbf r/\hbar}}{(2\pi\hbar)^{3/2}}\,\boldsymbol\epsilon_X\cdot\mathbf r\,\phi_0\,d^3r .$$

First-order perturbation theory then gives

$$a_{\mathbf p}=-\frac{i}{\hbar}\int dt\,D(\mathbf q(t))\exp\!\left\{\frac{i}{\hbar}\big[S(t)-E_0t\big]\right\}.$$

The argument of $D$ is the kinetic momentum at the instant of emission. This does not depend on the gauge chosen for the infrared field. Passing to velocity gauge multiplies every state by $e^{-ie\mathbf A\cdot\mathbf r/\hbar}$. The final plane wave then contains $\mathbf p$, while the undistorted 1s state acquires the phase that the plane wave lost. The integrand of $D(\mathbf q)$ is unchanged because the phase factor commutes with $\mathbf r$.

## 5. Comment on "hence discrete lines"

After the term linear in $t$ is split off, the rest of the integrand is periodic in $\tau$. It has the Fourier series

$$D(\mathbf q)\,e^{ix_p\cos\tau-iu\sin2\tau}=\sum_n g_n e^{-in\tau},$$

$$g_n=\frac1{2\pi}\int_0^{2\pi}D(\mathbf q)\,e^{i\Theta_n}d\tau,\qquad \Theta_n=x_p\cos\tau-u\sin2\tau+n\tau .$$

The amplitude becomes

$$a_{\mathbf p}=-\frac{i}{\hbar}\sum_n g_n\int_0^{T}e^{i(E_p-E_n)t/\hbar}dt,\qquad E_n=E_0-U_p+n\hbar\omega .$$

A positive $n$ means a net gain of $n$ infrared quanta. For long $T$,

$$\frac1T\left|\int_0^T e^{i(E_p-E_n)t/\hbar}dt\right|^2\to2\pi\hbar\,\delta(E_p-E_n).$$

For a product of two different lines, integration over energy gives a factor $\int_0^Te^{i(n-n')\omega t}dt$. This is zero for whole periods, so different lines do not interfere in the long-$T$ limit.

The states are normalized to $\delta(\mathbf p-\mathbf p')$, and $d^3p=mp\,dE_p\,d\Omega_e$, where $d\Omega_e$ is the element of solid angle. The rate in line $n$ is therefore

$$\frac{d\Gamma_n}{d\Omega_e}=\frac{2\pi}{\hbar}\,m\,p_n|g_n|^2,\qquad p_n=\sqrt{2mE_n}.$$

Without the infrared field the rate is $(2\pi/\hbar)mp_0|D_0|^2$ with $p_0=\sqrt{2mE_0}$. Division gives the weight before P6 and P7 are used:

$$w_n=\frac{p_n}{p_0}\left|\frac{g_n}{D_0}\right|^2 .$$

In this formula $x_p$ is taken at $p=p_n$.

## 6. Comment on "which is a Bessel function"

Apply P7 and P6: set $D=D_0$, $u=0$ and $p_n=p_0$, so that $x_p=x$. The integral that remains follows from the Jacobi–Anger expansion

$$e^{ix\cos\tau}=\sum_{k=-\infty}^{\infty}i^kJ_k(x)e^{ik\tau}.$$

Multiplication by $e^{in\tau}$ and averaging over a cycle select $k=-n$. With $J_{-n}=(-1)^nJ_n$, this gives

$$\frac{g_n}{D_0}=i^{-n}J_{-n}(x)=i^nJ_n(x),\qquad w_n=J_n^2(x).$$

The weights for $n$ and $-n$ are equal because $J_{-n}^2=J_n^2$. The replacement $p_n\to p_0$ enters this equality. At $p_n$ the squared argument would be larger by the factor $E_n/E_0$, which favours the upper sideband while $J_n^2$ rises with its argument.

## 7. Comment on "the dipole element is taken out of the integral"

The element $D(\mathbf q(t))$ oscillates at the infrared frequency, and such an oscillation can itself feed a first sideband. For emission along $\boldsymbol\epsilon$, with $\boldsymbol\epsilon_X$ parallel to $\boldsymbol\epsilon$, its first-order effect cancels.

In this geometry, as long as $\mathbf q$ keeps its direction, $D$ is a function of the kinetic energy $K(t)=\mathbf q^2/2m$. Insert $E_p=E_n$ into the expression of comment 3:

$$K-E_0=n\hbar\omega-x_p\hbar\omega\sin\tau-U_p\cos2\tau=\hbar\omega\,\frac{d\Theta_n}{d\tau}.$$

Consequently

$$\int_0^{2\pi}(K-E_0)e^{i\Theta_n}d\tau=-i\hbar\omega\Big[e^{i\Theta_n}\Big]_0^{2\pi}=0 ,$$

because $\Theta_n$ grows by $2\pi n$ in one cycle. Expand $D(K)=D_0+D'(K-E_0)+\tfrac12D''(K-E_0)^2+\dots$ about $E_0$. The term in $D'$ contributes nothing to any line.

One integration by parts treats the next term:

$$\int_0^{2\pi}(K-E_0)^2e^{i\Theta_n}d\tau=i(\hbar\omega)^2\int_0^{2\pi}\frac{d^2\Theta_n}{d\tau^2}e^{i\Theta_n}d\tau .$$

The first correction thus carries $D''(\hbar\omega)^2$. It also follows that the expansion energy is $E_0$ for every sideband, rather than the detected energy $E_n$.

For a hydrogenic 1s state $\phi_0\propto e^{-\kappa r}$ with $\kappa=Z/a_0$, the element can be written down. With $\mathbf k=\mathbf q/\hbar$,

$$\int e^{-i\mathbf k\cdot\mathbf r}e^{-\kappa r}d^3r=\frac{4\pi}{k}\int_0^\infty r\sin(kr)\,e^{-\kappa r}dr=\frac{8\pi\kappa}{(k^2+\kappa^2)^2}.$$

A factor $z$ in the integrand corresponds to $i\partial/\partial k_z$, so

$$D(\mathbf q)\propto\frac{k_z}{(k^2+\kappa^2)^3}.$$

For a nucleus of infinite mass, $\hbar^2\kappa^2/2m=Z^2\mathrm{Ry}=I_P$. Along the polarization this becomes

$$\frac{D}{D_0}=\frac{q}{p_0}\left(\frac{E_0+I_P}{K+I_P}\right)^3,\qquad \frac{D'}{D_0}=\frac1{2E_0}-\frac3{\hbar\Omega}.$$

## 8. Comment on "when $U_p\ll\hbar\omega$"

The inequality $|e^{-iu\sin2\tau}-1|\le u$ holds for every $\tau$. With $D=D_0$, dropping $u$ therefore changes each $g_n/D_0$ by at most $u=U_p/2\hbar\omega$. This justifies P6 as a statement about absolute amplitudes.

A relative statement about a weak sideband needs more. For small $x_p$ and $u$, collect the terms of order $x_p^2$ and $u$ in $g_{\pm2}$:

$$\frac{g_{\pm2}}{D_0}\approx-\frac{x_p^2}{8}\pm\frac u2 .$$

The first term is the Bessel amplitude and the second comes from the $\mathbf A^2$ part of the kinetic energy. From the definitions, $x_p^2=8U_pE_p\cos^2\theta/(\hbar\omega)^2$. The magnitude of the ratio of the second term to the first is

$$\frac{4u}{x_p^2}=\frac{\hbar\omega}{4E_p\cos^2\theta}.$$

The intensity has cancelled. Weakening the infrared field does not improve the relative accuracy of $J_2^2$. The further condition is $\hbar\omega\ll4E_p\cos^2\theta$, which P6 meets except near $\theta=90^\circ$. At $90^\circ$ the argument $x_p$ vanishes and the term in $u$ is what remains of this amplitude.

## 9. Comment on "the weights sum to one"

The function $f(\tau)=e^{ix\cos\tau}$ has modulus one and Fourier coefficients of modulus $|J_n(x)|$. Parseval's theorem gives

$$\sum_{n=-\infty}^{\infty}J_n^2(x)=\frac1{2\pi}\int_0^{2\pi}|f|^2d\tau=1 .$$

The sum needs one common $x$ for all $n$, which is what $p_n\to p_0$ provides. Under the premises, the infrared field redistributes the electrons emitted in a given direction among the lines and leaves their total rate unchanged.

The same theorem applied to $f'=-ix\sin\tau\,f$ gives the spread:

$$\sum_n n^2J_n^2(x)=\frac{x^2}{2}.$$

The root-mean-square energy spread is therefore $x\hbar\omega/\sqrt2$. This is also the root-mean-square value of $x\hbar\omega\sin\tau$, the energy exchange found from the cross term in comment 3. Planck's constant cancels in the product $x\hbar\omega=eF_0v\cos\theta/\omega$.

## 10. Comment on "the first sideband is proportional to intensity"

The series $J_1(x)=x/2-x^3/16+\dots$ gives $J_1^2(x)\approx x^2/4$ for $x\ll1$. This is the weight of one sideband, and the pair $n=\pm1$ together carries $x^2/2$.

The cycle-averaged intensity of a plane wave in vacuum is $I=\tfrac12\varepsilon_0cF_0^2$. Substitute $F_0^2=2I/(\varepsilon_0c)$ and $v^2=2E_0/m$:

$$w_{\pm1}\approx\frac{x^2}{4}=\frac{e^2\,I\,E_0\cos^2\theta}{\varepsilon_0c\,m\,\hbar^2\omega^4}=\frac{4\pi\alpha\,I\,E_0\cos^2\theta}{m\hbar\omega^4}.$$

The last form uses $\alpha=e^2/(4\pi\varepsilon_0\hbar c)$. At fixed intensity, halving the infrared frequency multiplies this leading weight by 16.

## 11. Numerical illustration: hydrogen 1s

The target is a hydrogen atom in a dilute process plasma, treated as isolated, with $Z=1$ and infinite nuclear mass. The given conditions are an XUV photon energy of 100 eV, an infrared photon energy of 1.55 eV and an infrared intensity of 10¹⁰ W/cm². Both polarizations are parallel and $\theta=0$.

The binding energy is $I_P=\mathrm{Ry}=$ 13.61 eV, hence $E_0=$ 86.39 eV. The intensity formula gives $F_0=$ 2.74 × 10⁸ V/m. From this follow

- $U_p=$ 0.597 meV, so $U_p/\hbar\omega=$ 3.85 × 10⁻⁴;
- $x=$ 0.415;
- $x^2/4=$ 0.0430, against $J_1^2(x)=$ 0.0412.

The table compares $J_n^2(x)$ with the weight of comment 5. That weight keeps the 1s transition element inside the cycle integral, the term in $u$, and the momentum $p_n$ of each line. The substitution $\tau\to\pi-\tau$ leaves $D$ unchanged and turns $\Theta_n$ into $n\pi-\Theta_n$. Thus $g_n/D_0$ is real for even $n$ and imaginary for odd $n$, and one real integral per line suffices.

| $n$ | $E_n$ (eV) | $J_n^2(x)$ | $w_n$ from the cycle integral |
|---|---|---|---|
| $-2$ | 83.29 | 4.48 × 10⁻⁴ | 4.12 × 10⁻⁴ |
| $-1$ | 84.84 | 0.0412 | 0.0400 |
| $0$ | 86.39 | 0.917 | 0.917 |
| $1$ | 87.94 | 0.0412 | 0.0422 |
| $2$ | 89.49 | 4.48 × 10⁻⁴ | 4.83 × 10⁻⁴ |

For $n=\pm1$ the two weights agree within 5 percent, and for $n=\pm2$ within 10 percent. The upper sidebands lie above $J_n^2(x)$ and the lower ones below it. The five Bessel weights add up to 1.0000, and the five weights from the cycle integral to 1.0000.

The cancellation of comment 7 can be read off as well. Over one infrared quantum the linear term changes the transition element by the fraction −0.0375. Keeping the full element inside the integral, instead of $D_0$, changes the amplitude of the line $n=1$ by the fraction −8.98 × 10⁻⁴.